# Threshold Detection of Single Electrons in an Electron-Multiplying CCD: a program that tests the result

```python
"""Single-electron retention of a thresholded electron-multiplying CCD.

Result under test: with exponential output of mean G and a threshold T = 5 sigma,
the retained fraction is exp(-T/G), about 0.78 for G = 1000 and sigma = 50.
With Gaussian read noise on the event it becomes
    R = Q(T/sigma) + exp(-T/G + sigma^2/(2 G^2)) Phi(T/sigma - sigma/G).
G: mean gain; sigma: read noise (electrons at the register output);
T: threshold (same unit); Q, Phi: upper and lower Gaussian tail functions.
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.special import exp1
from scipy.stats import gamma, norm, poisson

# Round parameters in the rough typical range of a cooled photon-counting EMCCD
gain = 1000.0
read_noise = 50.0
threshold_sigmas = 5.0
stages = 600
temperature = 188.0           # K
frame_time = 0.03             # s
dark_rate = 1e-3              # electrons per pixel per second
spurious_before = 2e-3        # electrons per pixel per frame, before the register
spurious_per_stage = 1e-5     # electrons per pixel per register stage
flux = 0.1                    # mean signal electrons per pixel per frame
deferred = 0.05               # fraction of output trailing into the next pixel

threshold = threshold_sigmas * read_noise
reduced = threshold / gain


def noisy_retention(mean_gain):
    """Closed form for exponential output plus Gaussian read noise."""
    ratio = read_noise / mean_gain
    shift = -threshold / mean_gain + ratio**2 / 2
    return (norm.sf(threshold / read_noise)
            + np.exp(shift) * norm.cdf(threshold / read_noise - ratio))


def quadrature_retention(mean_gain):
    """Same probability from its definition as an average over the output."""
    def integrand(x):
        return (np.exp(-x / mean_gain) / mean_gain
                * norm.sf((threshold - x) / read_noise))
    edges = [0.0, threshold, threshold + 10 * read_noise,
             threshold + 10 * read_noise + 40 * mean_gain]
    return sum(quad(integrand, a, b, epsabs=1e-12, limit=200)[0]
               for a, b in zip(edges[:-1], edges[1:]))


# Retention without and with read noise on the event
retained_ideal = np.exp(-reduced)
ideal_integral = quad(lambda x: np.exp(-x / gain) / gain,
                      threshold, 40 * gain, limit=200)[0]
assert abs(ideal_integral - retained_ideal) < 1e-8
retained_noisy = noisy_retention(gain)
for test_gain in (gain, deferred * gain):
    assert abs(noisy_retention(test_gain)
               - quadrature_retention(test_gain)) < 1e-8
assert abs(retained_ideal - 0.78) < 0.005
assert abs(retained_noisy - 0.78) < 0.005

# False counts of an empty pixel
false_noise = norm.sf(threshold_sigmas)
gauss_tail = quad(lambda z: np.exp(-z * z / 2) / np.sqrt(2 * np.pi),
                  threshold_sigmas, threshold_sigmas + 10, epsabs=1e-15)[0]
assert abs(gauss_tail / false_noise - 1) < 1e-6

# Small-step multiplication: the geometric generating function solves its equation
s, g = sp.symbols("s g", positive=True)
generating = s / (g - (g - 1) * s)
assert sp.simplify(g * sp.diff(generating, g) - generating**2 + generating) == 0
assert sp.simplify(generating.subs(g, 1) - s) == 0
n_sym = sp.series(generating, s, 0, 5).removeO()
for n in range(1, 5):
    assert sp.simplify(n_sym.coeff(s, n) - (1 - 1 / g)**(n - 1) / g) == 0

# Exact register: iterate the one-stage generating function on the unit circle
size = 32768
outputs = np.arange(size)
cut = int(round(threshold))


def register_distribution(number_of_stages):
    """Final output distribution and survival beyond threshold.

    Survival is listed from the input through every stage for the register of
    `stages` stages, and only after the last stage for any other.
    """
    p = gain**(1 / number_of_stages) - 1
    values = np.exp(2j * np.pi * outputs / size)
    survival = []
    pmf = None
    for stage in range(number_of_stages + 1):
        if number_of_stages == stages or stage == number_of_stages:
            pmf = np.fft.fft(values).real / size
            survival.append(pmf[cut + 1:].sum())
        values = (1 - p) * values + p * values**2
    return p, pmf, np.array(survival)


stage_p, pmf, survival_by_stage = register_distribution(stages)
fine_p, fine_pmf, fine_survival = register_distribution(4 * stages)
assert abs(pmf.sum() - 1) < 1e-9
assert abs((outputs * pmf).sum() / gain - 1) < 1e-6
retained_geometric = (1 - 1 / gain)**cut
retained_register = survival_by_stage[-1]
departure = retained_register - retained_geometric
fine_departure = fine_survival[-1] - retained_geometric
assert abs(retained_geometric - retained_ideal) < 1 / gain
assert abs(departure) < 0.01
# Departure is first order in p: four times more stages, about four times less
assert 3.7 < departure / fine_departure < 4.3
register_noisy = (pmf * norm.sf((threshold - outputs) / read_noise)).sum()
assert abs(register_noisy - retained_noisy) < 0.01

# Coincidence: several electrons in one pixel give at most one count
k_values = np.arange(1, 15)
count_probability = (poisson.pmf(k_values, flux)
                     * gamma.sf(reduced, k_values)).sum()
counts_per_electron = count_probability / flux
two_electron = (1 + reduced) * np.exp(-reduced)
rng = np.random.default_rng(7)
pixels = 4_000_000
arrivals = rng.poisson(flux, pixels)
owner = np.repeat(np.arange(pixels), arrivals)
signal = np.bincount(owner, weights=rng.exponential(gain, owner.size),
                     minlength=pixels)
simulated = (signal > threshold).mean()
standard_error = np.sqrt(simulated * (1 - simulated) / pixels)
assert abs(simulated - count_probability) < 5 * standard_error
double = signal[arrivals == 2] > threshold
assert abs(double.mean() - two_electron) < 5 * np.sqrt(
    two_electron * (1 - two_electron) / double.size)

# Spurious charge created inside the register sees only the remaining stages.
# Read noise is left out here; it would raise these counts by about 2 percent.
register_false_sum = spurious_per_stage * survival_by_stage[:-1].sum()
register_created = spurious_per_stage * stages
register_false = (register_created * (exp1(reduced) - exp1(threshold))
                  / np.log(gain))
# Tolerance covers the finite stage probability, about one percent
assert abs(register_false / register_false_sum - 1) < 0.03

before_false = spurious_before * retained_noisy
dark_charge = dark_rate * frame_time
dark_false = dark_charge * retained_noisy
own_pixel = noisy_retention((1 - deferred) * gain)
next_pixel = noisy_retention(deferred * gain)

print(f"Mean gain G: {gain:.0f}")
print(f"Output read noise sigma: {read_noise:.0f} electrons")
print(f"Threshold T = 5 sigma: {threshold:.0f} electrons")
print(f"T/G: {reduced:.3f}")
print(f"sigma/G (input-referred noise): {read_noise / gain:.3f} electrons")
print(f"Retained, exp(-T/G): {100 * retained_ideal:.2f} %")
print(f"Lost below threshold: {100 * (1 - retained_ideal):.2f} %")
print(f"Retained with read noise: {100 * retained_noisy:.2f} %")
print(f"Retained with read noise, quadrature: "
      f"{100 * quadrature_retention(gain):.2f} %")
print(f"Noise false-count probability Q(5): {false_noise:.3e} per pixel")
print(f"Noise false counts per million pixels: {1e6 * false_noise:.3f}")
print(f"Retained, geometric law: {100 * retained_geometric:.2f} %")
print(f"Register stages: {stages}")
print(f"Multiplication probability per stage: {100 * stage_p:.3f} %")
print(f"Retained, exact register, no noise: {100 * retained_register:.2f} %")
print(f"Retained, exact register, with noise: {100 * register_noisy:.2f} %")
print(f"Register minus geometric, {stages} stages: "
      f"{100 * departure:.3f} percentage points")
print(f"Register minus geometric, {4 * stages} stages: "
      f"{100 * fine_departure:.3f} percentage points")
for factor in (0.9, 1.1):
    print(f"Retained with noise at gain {factor * gain:.0f}, same T: "
          f"{100 * noisy_retention(factor * gain):.2f} %")
print(f"Signal level lambda: {flux:.2f} electrons/pixel/frame")
print(f"Two-electron survival S_2: {100 * two_electron:.2f} %")
print(f"Count probability per pixel: {count_probability:.5f}")
print(f"Simulated count probability per pixel: {simulated:.5f}")
print(f"Counts per electron with coincidence: {100 * counts_per_electron:.2f} %")
print(f"Spurious charge before register: {spurious_before:.2e} "
      "electrons/pixel/frame")
print(f"False counts from it: {before_false:.3e} per pixel per frame")
print(f"Spurious charge per stage c: {spurious_per_stage:.1e} electrons/pixel")
print(f"Spurious charge made in register: {register_created:.2e} "
      "electrons/pixel/frame")
print(f"False counts from it, no read noise, E1 formula: {register_false:.3e} "
      "per pixel per frame")
print(f"False counts from it, no read noise, stage sum: {register_false_sum:.3e} "
      "per pixel per frame")
print(f"Fraction of register-made electrons with output above T, E1 formula: "
      f"{100 * register_false / register_created:.2f} %")
print(f"Sensor temperature: {temperature:.0f} K")
print(f"Frame time: {frame_time:.2f} s")
print(f"Dark rate: {dark_rate:.1e} electrons/pixel/s")
print(f"Dark charge: {dark_charge:.1e} electrons/pixel/frame")
print(f"False counts from dark charge: {dark_false:.3e} per pixel per frame")
print(f"Deferred fraction a: {100 * deferred:.0f} %")
print(f"Retained in own pixel with deferral, exponential law: {100 * own_pixel:.2f} %")
print(f"False count in next pixel per electron, exponential law: {100 * next_pixel:.2f} %")
print("OK")
```

Running it gives:

```
Mean gain G: 1000
Output read noise sigma: 50 electrons
Threshold T = 5 sigma: 250 electrons
T/G: 0.250
sigma/G (input-referred noise): 0.050 electrons
Retained, exp(-T/G): 77.88 %
Lost below threshold: 22.12 %
Retained with read noise: 77.98 %
Retained with read noise, quadrature: 77.98 %
Noise false-count probability Q(5): 2.867e-07 per pixel
Noise false counts per million pixels: 0.287
Retained, geometric law: 77.87 %
Register stages: 600
Multiplication probability per stage: 1.158 %
Retained, exact register, no noise: 78.28 %
Retained, exact register, with noise: 78.41 %
Register minus geometric, 600 stages: 0.406 percentage points
Register minus geometric, 2400 stages: 0.101 percentage points
Retained with noise at gain 900, same T: 75.86 %
Retained with noise at gain 1100, same T: 79.75 %
Signal level lambda: 0.10 electrons/pixel/frame
Two-electron survival S_2: 97.35 %
Count probability per pixel: 0.07503
Simulated count probability per pixel: 0.07494
Counts per electron with coincidence: 75.03 %
Spurious charge before register: 2.00e-03 electrons/pixel/frame
False counts from it: 1.560e-03 per pixel per frame
Spurious charge per stage c: 1.0e-05 electrons/pixel
Spurious charge made in register: 6.00e-03 electrons/pixel/frame
False counts from it, no read noise, E1 formula: 9.071e-04 per pixel per frame
False counts from it, no read noise, stage sum: 9.051e-04 per pixel per frame
Fraction of register-made electrons with output above T, E1 formula: 15.12 %
Sensor temperature: 188 K
Frame time: 0.03 s
Dark rate: 1.0e-03 electrons/pixel/s
Dark charge: 3.0e-05 electrons/pixel/frame
False counts from dark charge: 2.339e-05 per pixel per frame
Deferred fraction a: 5 %
Retained in own pixel with deferral, exponential law: 76.97 %
False count in next pixel per electron, exponential law: 1.11 %
OK
```
